# Electron–positron annihilation into a photon and a kinetically mixed massive vector: a program that tests the result

```python
# Kinetic mixing L = -F^2/4 - X^2/4 - (eps/2) F X + mu^2 X^2/2 - e A.J, and e- (p1) e+ (p2) -> gamma(k) A'(q).
# Claims: A' has mass M = mu/sqrt(1-eps^2), couples to J with -eta e, eta^2 = eps^2/(1-eps^2), and
#  sigma = 4 pi alpha^2 eta^2/(s beta) {(1-x)(L/beta-1) + (2x+1-beta^2) B/(1-x)} -> 2 eta^2 sigma_gg as x->0,
#  x = M^2/s, beta^2 = 1-4m^2/s, L = ln((1+beta)/(1-beta)), B = (1+beta^2)L/(2 beta)-1,
#  a = 2 p1.k, b = 2 p2.k, D = s-M^2, m = electron mass. Energies in MeV, hbar = c = 1.
# Independent side: explicit spinors, polarization vectors, matrix traces, quadrature.
import numpy as np, sympy as sp
from scipy import constants as C
from scipy.linalg import eigh
from scipy.integrate import quad

al = C.alpha
m = C.m_e*C.c**2/C.e/1e6
barn = (C.hbar*C.c/C.e/1e6)**2/1e-28      # barn per MeV^-2
e4 = (4*np.pi*al)**2
def close(u, v, tol): return abs(u-v) <= tol*abs(v)

# ---- diagonalization: columns of V give (A, X) in terms of (A0, A')
def diagonalize(eps, mu):
    w, V = eigh(np.diag([0.0, mu**2]), np.array([[1, eps], [eps, 1.0]]))
    return w, V*np.array([np.sign(V[0, 0]), np.sign(V[1, 1])])
for eps in (0.6, -0.3, 0.95, 1e-3):
    w, V = diagonalize(eps, 2.0); r = np.sqrt(1-eps**2)
    assert abs(w[0]) < 1e-12 and close(w[1], 4/r**2, 1e-12)
    assert np.allclose(V, [[1, -eps/r], [0, 1/r]], atol=1e-12)
E_, Q, U_ = sp.symbols('eps q2 mu2')
P = (Q*sp.Matrix([[1, E_], [E_, 1]]) - sp.diag(0, U_)).inv()
M2 = U_/(1-E_**2)
assert sp.simplify(P[0, 0] - 1/Q - E_**2/(1-E_**2)/(Q-M2)) == 0
assert sp.simplify(P[0, 1] + E_/(1-E_**2)/(Q-M2)) == 0
assert sp.simplify(P[0, 0].subs(U_, 0) - 1/((1-E_**2)*Q)) == 0

# ---- explicit Dirac algebra
I2, Z = np.eye(2), np.zeros((2, 2)); I4 = np.eye(4)
sg = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]), np.array([[1, 0], [0, -1]])]
G = [np.block([[I2, Z], [Z, -I2]]).astype(complex)] + [np.block([[Z, t], [-t, Z]]) for t in sg]
g = np.array([1., -1, -1, -1])
def sl(p): return sum(g[i]*p[i]*G[i] for i in range(4))
def dot(p, q): return float(np.sum(g*p*q))
def bar(A): return G[0] @ A.conj().T @ G[0]
def u(p): return (sl(p)+m*I4)[:, :2]/np.sqrt(p[0]+m)
def vbar(p): return ((m*I4-sl(p))[:, 2:]/np.sqrt(p[0]+m)).conj().T @ G[0]
def pols(k, M):
    n = k[1:]/np.linalg.norm(k[1:]); t1 = np.array([0., 1, 0]); t2 = np.cross(t1, n)  # momenta in xz plane
    out = [np.r_[0, t1], np.r_[0, t2]]
    if M > 0: out.append(np.r_[np.linalg.norm(k[1:]), k[0]*n]/M)
    return out
def diagrams(p1, p2, k, q, ek, eq):
    d1 = sl(eq) @ (sl(p1-k)+m*I4) @ sl(ek)/(dot(k, k)-2*dot(p1, k))
    d2 = sl(ek) @ (sl(p1-q)+m*I4) @ sl(eq)/(dot(q, q)-2*dot(p1, q))
    return vbar(p2) @ d1 @ u(p1), vbar(p2) @ d2 @ u(p1)
def amp(*z):
    d1, d2 = diagrams(*z); return d1+d2
def avg(p1, p2, k, q, Mk, Mq, long_only=False):   # spin average, unit couplings
    eq = pols(q, Mq)[2:] if long_only else pols(q, Mq)
    return sum(np.sum(abs(amp(p1, p2, k, q, x1, x2))**2) for x1 in pols(k, Mk) for x2 in eq)/4
def cm(s, Mk, Mq, c):
    W = np.sqrt(s); p = np.sqrt(s/4-m*m); Ek = (s+Mk**2-Mq**2)/(2*W)
    kk = np.sqrt(Ek**2-Mk**2); sn = np.sqrt(max(1-c*c, 0))
    k = np.array([Ek, kk*sn, 0, kk*c])
    return np.array([W/2, 0, 0, p]), np.array([W/2, 0, 0, -p]), k, np.array([W, 0, 0, 0])-k
xg, wg = np.polynomial.legendre.leggauss(64)
def bL(s):
    be = np.sqrt(1-4*m*m/s); return be, np.log((1+be)/(1-be))
def sig_cm(s, Mk, Mq, identical=False, long_only=False):  # identical: each final state once, cos>0
    be, L = bL(s); lo = 0 if identical else -L/2; h = (L/2-lo)/2; tot = 0
    for xi, wi in zip(xg, wg):
        y = lo+h*(xi+1); v = cm(s, Mk, Mq, np.tanh(y)/be)
        tot += wi*h/np.cosh(y)**2/be*avg(*v, Mk, Mq, long_only)
    return e4*tot*np.linalg.norm(v[2][1:])/v[0][3]/(32*np.pi*s)
def sig_lab(Eb, M):   # electron at rest: flux 4 m p, phase space d(omega)/(8 pi p)
    p = np.sqrt(Eb**2-m*m); ET = Eb+m; D = ET**2-p*p-M*M
    y0, y1 = (np.arctanh(4*m*om/D-1) for om in (D/(2*(ET+p)), D/(2*(ET-p))))
    p1, p2 = np.array([m, 0, 0, 0]), np.array([Eb, 0, 0, p]); h = (y1-y0)/2; tot = 0
    for xi, wi in zip(xg, wg):
        y = y0+h*(xi+1); om = D*(1+np.tanh(y))/(4*m); c = (ET-D/(2*om))/p
        k = om*np.array([1, np.sqrt(max(1-c*c, 0)), 0, c])
        tot += wi*h*D/(4*m)/np.cosh(y)**2*avg(p1, p2, k, p1+p2-k, 0, M)
    return e4*tot/(4*m*p*8*np.pi*p)

# ---- derived formulas (eta = 1)
def terms(s, M):
    be, L = bL(s); x = M*M/s; B = (1+be**2)*L/(2*be)-1
    return (1-x)*(L/be-1), (2*x+1-be**2)*B/(1-x), B
def f_gA(s, M): t = terms(s, M); return 4*np.pi*al**2/(s*bL(s)[0])*(t[0]+t[1])
def f_gg(s): be, L = bL(s); return np.pi*al**2/(s*be)*((3-be**4)*L/be-2*(2-be**2))
def f_L(s, M):
    be, L = bL(s); x = M*M/s; return 4*np.pi*al**2/(s*be)*x/(1-x)*(2-(1-be**2)*L/be)
def f_c1(s):
    be, L = bL(s); B = terms(s, 0)[2]; return ((3-be**2)*B-(L/be-1))/((L/be-1)+(1-be**2)*B)

# ---- pointwise tests
for W, M, c in ((3*m, 1.3*m, 0.37), (2.2*m, 0.4*m, -0.8), (9*m, 7*m, 0.9)):
    s = W*W; p1, p2, k, q = cm(s, 0, M, c); be, L = bL(s); x = M*M/s
    a, b, D = 2*dot(p1, k), 2*dot(p2, k), s-M*M
    assert close(a, D*(1-be*c)/2, 1e-12) and close(b, D*(1+be*c)/2, 1e-12)
    assert np.allclose(u(p1) @ u(p1).conj().T @ G[0], sl(p1)+m*I4)
    assert np.allclose(G[0] @ vbar(p2).conj().T @ vbar(p2), sl(p2)-m*I4)
    t1, t2 = pols(k, 0); ep = 0.6*t1+0.8*t2+0.7*k/m
    j = 2*dot(p1, ep)/a-2*dot(p2, ep)/b
    Jn = [j*G[n] for n in range(4)]
    Nn = [-G[n] @ sl(k) @ sl(ep)/a + sl(ep) @ sl(k) @ G[n]/b for n in range(4)]
    for n in range(4):
        assert np.allclose(g[n]*amp(p1, p2, k, q, ep, I4[n]), -vbar(p2) @ (Jn[n]+Nn[n]) @ u(p1), atol=1e-11)
    T = lambda A, Bm: -sum(g[n]*np.trace((sl(p2)-m*I4) @ A[n] @ (sl(p1)+m*I4) @ bar(Bm[n])) for n in range(4)).real
    assert close(T(Jn, Jn), 4*(s+2*m*m)*j*j, 1e-10)
    assert close(T(Jn, Nn)+T(Nn, Jn), -4*D*j*j, 1e-10)
    assert close(T(Nn, Nn), 4*(a/b+b/a), 1e-10)
    S = 4*s/(a*b)-4*m*m*D*D/(a*b)**2
    assert close(sum((2*dot(p1, t)/a-2*dot(p2, t)/b)**2 for t in (t1, t2)), S, 1e-10)
    eL = pols(q, M)[2]
    for ek, eq in ((t2, q), (k, eL)):      # Ward identities need both diagrams
        d1, d2 = diagrams(p1, p2, k, q, ek, eq)
        assert abs(d1+d2).max() < 1e-11 and abs(d1).max() > 1e-2
    assert np.allclose(eL, q/M-2*M*k/D)
    assert np.allclose(amp(p1, p2, k, q, t2, eL), amp(p1, p2, k, q, t2, -2*M*k/D), atol=1e-11)
    assert close(avg(p1, p2, k, q, 0, M), 2*(a/b+b/a+(M*M+2*m*m)*S/2), 1e-10)
    assert close(avg(p1, p2, k, q, 0, M, True), 8*x*be**2*(1-c*c)/((1-x)**2*(1-be**2*c*c)), 1e-10)
    assert close(quad(lambda z: 1/(1-be**2*z*z), -1, 1)[0], L/be, 1e-8)
    assert close(quad(lambda z: 1/(1-be**2*z*z)**2, -1, 1)[0], 1/(1-be**2)+L/(2*be), 1e-8)
    assert close(sig_cm(s, 0, M), f_gA(s, M), 1e-8)
    assert close(sig_lab((s-2*m*m)/(2*m), M), f_gA(s, M), 1e-8)
    assert close(sig_cm(s, 0, M, long_only=True), f_L(s, M), 1e-8)
    gg = sig_cm(s, 0, 0, identical=True)
    assert close(gg, f_gg(s), 1e-8)
    xs = 1e-4                              # slope; remainder is O(xs)
    assert abs((sig_cm(s, 0, np.sqrt(xs*s))/(2*gg)-1)/xs - f_c1(s)) < 1e-3

# ---- limits, all from explicit amplitudes
s = 4*m*m/(1-1e-6)                         # beta = 1e-3, corrections O(beta^2)
assert abs(sig_cm(s, 0, np.sqrt(0.5*s))/(2*sig_cm(s, 0, 0, True))-0.5) < 1e-4
s = (200*m)**2; x = 0.3                    # corrections O(m^2/s)
assert close(sig_cm(s, 0, np.sqrt(x*s)), 4*np.pi*al**2/s*(1+x*x)/(1-x)*(np.log(s/m**2)-1), 1e-3)
Rhi = sig_cm(s, 0, 5*m)/(2*sig_cm(s, 0, 0, True)); xhi = 25*m*m/s   # m < M << sqrt(s)
assert abs(Rhi-1) < 2*xhi
eps = 0.6; s = 16*m*m; M = 1e-3*m
w, V = diagonalize(eps, 1.0); et2 = V[0, 1]**2
gg = sig_cm(s, 0, 0, True); rA = et2*sig_cm(s, 0, M)/gg; rAA = et2**2*sig_cm(s, M, M, True)/gg
charge2 = np.linalg.inv(np.array([[1, eps], [eps, 1]]))[0, 0]       # massless theory: e_eff^2/e^2
assert close(rA, 2*eps**2/(1-eps**2), 1e-5) and not close(rA, 2*eps**2, 0.1)
assert close(1+rA+rAA, charge2**2, 1e-5)
print(f"alpha = {al:.9f}, m = {m:.6f} MeV, 1 MeV^-2 = {barn:.4f} b")
print(f"strong mixing eps = {eps}, sqrt(s) = 4 m, M = 1e-3 m (dimensionless ratios):")
print(f"  eta = {-V[0,1]:.6f}, eta^2 = {et2:.6f}, M/mu = {np.sqrt(w[1]):.6f}")
print(f"  sigma_gA'/sigma_gg = {rA:.6f}, sigma_A'A'/sigma_gg = {rAA:.6f}")
print(f"  sum/sigma_gg = {1+rA+rAA:.6f}, (e_eff/e)^4 = {charge2**2:.6f}")
print(f"sqrt(s) = 200 m, M = 5 m: x = {xhi:.3e}, R-1 = {Rhi-1:.3e}")

# ---- worked example
Eb, eps, M = 500.0, 1e-3, 10.0
s = 2*m*m+2*m*Eb; be, L = bL(s); et2 = eps**2/(1-eps**2); t = terms(s, M); D = s-M*M
lab = sig_lab(Eb, M)
assert close(lab, f_gA(s, M), 1e-7) and close(sig_cm(s, 0, 0, True), f_gg(s), 1e-7)
assert close(sig_cm(s, 0, M, long_only=True), f_L(s, M), 1e-7)
print(f"example: E_beam = {Eb} MeV, eps = {eps}, M = {M} MeV, eta^2 = {et2:.7e}")
print(f"s = {s:.4f} MeV^2, sqrt(s) = {np.sqrt(s):.4f} MeV, D = {D:.4f} MeV^2")
print(f"beta = {be:.7f}, 1-beta^2 = {1-be**2:.5e}, L = {L:.5f}, x = {M*M/s:.6f}")
print(f"L/beta-1 = {L/be-1:.5f}, B = {t[2]:.5f}")
print(f"braces: first = {t[0]:.5f}, second = {t[1]:.5f}, sum = {t[0]+t[1]:.5f}")
print(f"4 pi alpha^2/(s beta) = {4*np.pi*al**2/(s*be):.5e} MeV^-2")
print(f"gamma gamma bracket = {(3-be**4)*L/be-2*(2-be**2):.5f}")
print(f"sigma_gg = {f_gg(s):.5e} MeV^-2 = {f_gg(s)*barn*1e3:.4f} mb")
print(f"2 eta^2 sigma_gg = {2*et2*f_gg(s):.5e} MeV^-2 = {2*et2*f_gg(s)*barn*1e9:.4f} nb")
print(f"sigma_gA' formula = {et2*f_gA(s,M):.5e} MeV^-2 = {et2*f_gA(s,M)*barn*1e9:.4f} nb")
print(f"sigma_gA' target-frame quadrature = {et2*lab:.5e} MeV^-2")
print(f"sigma_L = {et2*f_L(s,M):.5e} MeV^-2, c1 = {f_c1(s):.5f}")
print(f"photon energy: CM {D/(2*np.sqrt(s)):.4f} MeV; target frame {D*(1-be)/(4*m):.4f} to {D*(1+be)/(4*m):.3f} MeV")
for Mi in (0.1, 1.0, 5.0, 10.0, 20.0):
    assert close(sig_lab(Eb, Mi), f_gA(s, Mi), 1e-6)
    xi = Mi*Mi/s
    print(f"M = {Mi:4.1f} MeV: x = {xi:.4e}, R = {f_gA(s,Mi)/(2*f_gg(s)):.6f}, "
          f"(1+x^2)/(1-x) = {(1+xi*xi)/(1-xi):.6f}, sigma_L/sigma = {f_L(s,Mi)/f_gA(s,Mi):.4e}")
print("no test failed")
```

It prints:

```
alpha = 0.007297353, m = 0.510999 MeV, 1 MeV^-2 = 389.3794 b
strong mixing eps = 0.6, sqrt(s) = 4 m, M = 1e-3 m (dimensionless ratios):
  eta = 0.750000, eta^2 = 0.562500, M/mu = 1.250000
  sigma_gA'/sigma_gg = 1.125000, sigma_A'A'/sigma_gg = 0.316406
  sum/sigma_gg = 2.441406, (e_eff/e)^4 = 2.441406
sqrt(s) = 200 m, M = 5 m: x = 6.250e-04, R-1 = 6.257e-04
example: E_beam = 500.0 MeV, eps = 0.001, M = 10.0 MeV, eta^2 = 1.0000010e-06
s = 511.5212 MeV^2, sqrt(s) = 22.6168 MeV, D = 411.5212 MeV^2
beta = 0.9989785, 1-beta^2 = 2.04191e-03, L = 7.57914, x = 0.195495
L/beta-1 = 6.58689, B = 6.57915
braces: first = 5.29919, second = 3.21418, sum = 8.51336
4 pi alpha^2/(s beta) = 1.30955e-06 MeV^-2
gamma gamma bracket = 13.20065
sigma_gg = 4.32172e-06 MeV^-2 = 1.6828 mb
2 eta^2 sigma_gg = 8.64344e-12 MeV^-2 = 3.3656 nb
sigma_gA' formula = 1.11486e-11 MeV^-2 = 4.3411 nb
sigma_gA' target-frame quadrature = 1.11486e-11 MeV^-2
sigma_L = 6.31512e-13 MeV^-2, c1 = 0.99765
photon energy: CM 9.0977 MeV; target frame 0.2057 to 402.458 MeV
M =  0.1 MeV: x = 1.9550e-05, R = 1.000020, (1+x^2)/(1-x) = 1.000020, sigma_L/sigma = 5.8779e-06
M =  1.0 MeV: x = 1.9550e-03, R = 1.001958, (1+x^2)/(1-x) = 1.001963, sigma_L/sigma = 5.8779e-04
M =  5.0 MeV: x = 4.8874e-02, R = 1.053771, (1+x^2)/(1-x) = 1.053897, sigma_L/sigma = 1.4662e-02
M = 10.0 MeV: x = 1.9550e-01, R = 1.289839, (1+x^2)/(1-x) = 1.290506, sigma_L/sigma = 5.6645e-02
M = 20.0 MeV: x = 7.8198e-01, R = 7.377416, (1+x^2)/(1-x) = 7.391543, sigma_L/sigma = 1.4618e-01
no test failed
```
